Current-carrying BCS ground state and depairing velocity

1. Premises and conventions

P1. Electrons of mass m, charge −e₀ and density n fill a volume V. Their band is parabolic, isotropic and three-dimensional, with Fermi momentum p_F = ħk_F and Fermi energy E_F = p_F²/2m. There is no impurity scattering (clean limit). The letter e denotes the base of the natural logarithm, e = 2.718.

P2. The temperature is zero. Every pair has the same momentum 2ħq, so the superfluid velocity v_s = ħq/m is uniform. The magnetic field of the current is left out. "Ground state" means the state of lowest energy at a prescribed q.

P3. An attraction of constant strength g > 0 scatters the pair (q + k ↑, q − k ↓) into (q + k′ ↑, q − k′ ↓) when both |ξ_k| and |ξ_k′| are below a cutoff ε_c. Here ξ_k = ħ²k²/2m − E_F. The interaction depends on the relative wave vectors and is independent of q.

P4. The coupling is weak. The pair potential Δ and the energy

w = p_F v_s

are much smaller than ε_c, and ε_c is much smaller than E_F. We work to leading order in these ratios. Inside the cutoff shell the density of states is then the constant N₀, and the length of ħk is replaced by p_F wherever it multiplies a direction cosine.

P5. The energy is minimised over states of the BCS product form defined in section 3, in the limit of large V.

The density of states per spin and volume is N₀ = m p_F/(2π²ħ³), and n = p_F³/(3π²ħ³). Hence

n m = (2/3) N₀ p_F²,   n m v_s²/2 = N₀w²/3.   (1)

Let θ be the angle between k and the flow, and x = |cos θ|. On a sphere x is uniformly distributed between 0 and 1. For a summand that depends on ξ and x,

(1/V) Σ_k → N₀ ∫ dξ ∫₀¹ dx.   (2)

The electric current is antiparallel to the flow, and j denotes the magnitude of its density.

2. The Hamiltonian for moving pairs

Let a_k annihilate the electron (q + k, ↑) and b_k the electron (q − k, ↓). Call these two orbitals the cell k. Every orbital belongs to one cell. Expanding the squares, their kinetic energies are

ħ²(q ± k)²/2m = ħ²k²/2m + m v_s²/2 ± D_k,   D_k = ħk·v_s.

By P4 the Doppler shift is D_k = w cos θ. We write the chemical potential as

μ = E_F + m v_s²/2,   (3)

and section 4 confirms that this choice keeps the density equal to n. The two orbital energies measured from μ are then ξ_k + D_k and ξ_k − D_k. With B_k = b_k a_k, the operator K = H − μN is

K = Σ_k [(ξ_k + D_k) a_k†a_k + (ξ_k − D_k) b_k†b_k] − (g/V) Σ′ B_k† B_k′,   (4)

where Σ′ runs over k and k′ in the shell.

3. Reduction to independent cells

A trial state is a product of one state for each cell, each factor having either even or odd electron number. For k ≠ k′ the expectation value of B_k†B_k′ factorises. The terms with k = k′ are a single sum multiplied by 1/V, so their contribution to the energy per volume vanishes at large V. The interaction energy per volume is therefore −g|Φ|², where Φ = (1/V) Σ′ ⟨B_k⟩.

For any complex number Δ, completing the square gives

|Δ|²/g − Δ*Φ − ΔΦ* = |Δ − gΦ|²/g − g|Φ|².

Thus −g|Φ|² is the minimum of the left side over Δ, reached at Δ = gΦ. The phase of Δ can be absorbed in the electron operators, so we take Δ real and non-negative. The minimisations over Δ and over the trial state may be done in either order. At fixed Δ, the quantity to be minimised is Δ²/g + (1/V) Σ_k ⟨h_k⟩, with

h_k = (ξ_k + D_k) a_k†a_k + (ξ_k − D_k) b_k†b_k − Δ(a_k†b_k† + b_k a_k).   (5)

Outside the shell Δ is replaced by zero. The cells are now independent. We put each into the lowest eigenstate of its h_k and afterwards minimise over Δ.

4. Spectrum and wave function

A cell has four states. In the even sector, spanned by |0⟩ and a†b†|0⟩, the diagonal elements of h_k are 0 and 2ξ_k, because the two Doppler shifts cancel. The off-diagonal element is −Δ. The eigenvalues λ obey λ(λ − 2ξ_k) = Δ², so

λ = ξ_k ∓ E_k,   E_k = √(ξ_k² + Δ²).

The lower eigenvector is (u_k + v_k a†b†)|0⟩, with

u_k² = (1 + ξ_k/E_k)/2,   v_k² = (1 − ξ_k/E_k)/2,   ⟨B_k⟩ = u_k v_k = Δ/(2E_k).   (6)

The pairing term gives zero on the odd states a†|0⟩ and b†|0⟩. They are eigenstates with energies ξ_k + D_k and ξ_k − D_k.

Measured from the paired state, the odd states have energies E_k + D_k and E_k − D_k. The first holds a spin-up quasiparticle with relative wave vector k. The second holds a spin-down quasiparticle with relative wave vector −k. Since E_k is even in k and D_k is odd, both spins have the same spectrum,

ε(k) = E_k + ħk·v_s.   (7)

The lowest eigenvalue of a cell is ξ_k − max(E_k, |D_k|). A cell with |D_k| < E_k is paired. A cell with |D_k| > E_k is broken: it holds a single electron, in the orbital whose relative wave vector points against the flow, and it has ⟨B_k⟩ = 0. The state at given Δ is

|Ψ⟩ = Π₁ (u_k + v_k a_k†b_k†) Π₂ b_k† Π₃ a_k† |0⟩,   (8)

where Π₁ runs over the paired cells, Π₂ over those with D_k > E_k, and Π₃ over those with D_k < −E_k.

Because E_k ≥ Δ and |D_k| = wx ≤ w, there are no broken cells for w ≤ Δ. For w > Δ they occupy the region

Δ/w < x ≤ 1,   |ξ| < ξ_b(x) = √(w²x² − Δ²).   (9)

It remains to confirm (3). A paired cell holds on average 2v_k² = 1 − ξ/E electrons, and a broken cell holds one. A filled Fermi sphere of density n corresponds to 1 − sgn ξ electrons per cell. In both kinds of cell the difference from this value is odd in ξ, and the region (9) is symmetric in ξ. The difference therefore integrates to zero under (2), and the density is n for every Δ and w.

5. The energy as a function of Δ

The minimum found at fixed Δ is

Ω(Δ) = Δ²/g + (1/V) Σ_k [ξ_k − max(E_k, |D_k|)].

As a reference take the normal Fermi sphere at rest, for which Ω_N = (1/V) Σ_k (ξ_k − |ξ_k|). Write max(E, |D|) as E plus the excess |D| − E in the broken cells. Then

Ω − Ω_N = Δ²/g − N₀ ∫ (E − |ξ|) dξ − N₀ ∫ dx ∫ (wx − E) dξ.   (10)

The first integral runs over the shell, and the double integral runs over the region (9).

The first integral equals

ε_c√(ε_c² + Δ²) − ε_c² + Δ² arsinh(ε_c/Δ),

which tends to Δ²/2 + Δ² ln(2ε_c/Δ) for Δ ≪ ε_c. Define Δ₀ by

1/(N₀g) = ln(2ε_c/Δ₀).   (11)

The first two terms of (10) then combine to N₀Δ²[ln(Δ/Δ₀) − 1/2], and the cutoff drops out.

In the double integral, E = wx at the limits ξ = ±ξ_b. The integral of E between these limits is wx ξ_b + Δ² arcosh(wx/Δ), so

∫ (wx − E) dξ = wx ξ_b − Δ² arcosh(wx/Δ).

Two angular integrals are needed. To express them, define

s = √(1 − Δ²/w²) for Δ < w,   s = 0 for Δ ≥ w.   (12)

The antiderivative of arcosh y is y arcosh y − √(y² − 1), and arcosh(w/Δ) = ln[(w/Δ)(1 + s)]. With y = wx/Δ and x running from Δ/w to 1,

L = ∫ arcosh(wx/Δ) dx = ln[(w/Δ)(1 + s)] − s.   (13)

The antiderivative of x ξ_b is ξ_b³/(3w²), and ξ_b(1) = ws. Over the same range,

M = ∫ x ξ_b dx = w s³/3.   (14)

For Δ ≥ w the range is empty and L = M = 0. The double integral in (10) is wM − Δ²L. Collecting terms,

Ω − Ω_N = N₀ {Δ² [ln(Δ/Δ₀) − 1/2 + L] − w²s³/3}.   (15)

6. The gap equation and its unique solution

Differentiate (10) with respect to Δ. The first two terms give 2N₀Δ ln(Δ/Δ₀). In the last term the integrand vanishes on the boundary of the region, so the motion of the boundary contributes nothing. With ∂E/∂Δ = Δ/E and ∫ dξ/E = 2 arcosh(wx/Δ), that term gives 2N₀ΔL. Hence

∂Ω/∂Δ = 2N₀Δ G(Δ),   G = ln(Δ/Δ₀) + L.   (16)

The condition G = 0 is the gap equation. It is the same as Δ = gΦ, which by (6) reads 1/(N₀g) = ln(2ε_c/Δ) − L. The term L is the part of the pairing sum that is lost with the broken cells.

Inserting (13) gives

G = ln(Δ/Δ₀) for Δ ≥ w,
G = ln(w/Δ₀) + ln(1 + s) − s for Δ < w.   (17)

The two forms agree at Δ = w, and the first increases with Δ. In the second, the derivative of ln(1 + s) − s with respect to s is −s/(1 + s), which is negative, and s falls as Δ grows. So G is continuous and strictly increasing for all Δ > 0. Its lower limit, at s → 1, is

G(0) = ln(w/Δ₀) + ln 2 − 1 = ln[2w/(eΔ₀)].   (18)

If G(0) < 0, then G has one zero. By (16), Ω falls below that zero and rises above it, so the zero is the absolute minimum. If G(0) ≥ 0, then Ω rises for all Δ > 0 and the minimum is at Δ = 0. Three cases follow.

(a) w ≤ Δ₀. The first line of (17) vanishes at Δ = Δ₀, which lies in its range. By uniqueness,

Δ = Δ₀.

In particular Δ₀ is the gap at rest. No cell is broken, and the amplitudes (6) are independent of v_s. The state (8) is the BCS state at rest with every wave vector displaced by q. The lowest quasiparticle energy (7) occurs at ξ = 0 with k opposite to the flow, and equals Δ₀ − p_F v_s. It reaches zero at the depairing velocity

v_d = Δ₀/p_F.   (19)

(b) Δ₀ < w < eΔ₀/2. Now G(0) < 0 and G(w) = ln(w/Δ₀) > 0, so the zero lies between 0 and w. Setting the second line of (17) to zero gives w, and Δ = w√(1 − s²) then gives Δ:

v_s/v_d = w/Δ₀ = exp(s)/(1 + s),
Δ/Δ₀ = exp(s) √[(1 − s)/(1 + s)].   (20)

This is the solution in parametric form, with 0 < s < 1. The logarithmic derivatives are

d ln w/ds = s/(1 + s),   d ln Δ/ds = −s²/(1 − s²).   (21)

As s runs from 0 to 1, the velocity rises monotonically from v_d and Δ falls monotonically from Δ₀ to zero. The end point is

v₀ = (e/2) Δ₀/p_F = 1.359 v_d.   (22)

(c) w ≥ eΔ₀/2. Here G(0) ≥ 0, so Δ = 0 and the metal is normal.

The end point can be checked without (13). For Δ → 0 the paired cells are those with |ξ| > wx, and the gap equation becomes

1/(N₀g) = ∫₀¹ ln[ε_c/(wx)] dx = ln(ε_c/w) + 1.

Comparison with (11) gives w = eΔ₀/2 again.

Near the end point put s = 1 − δ. To first order in δ, (20) gives 1 − v_s/v₀ = δ/2 and Δ² = e²Δ₀²δ/2. The pair potential therefore vanishes continuously, as

Δ ≈ eΔ₀ √(1 − v_s/v₀).   (23)

7. The solution between v_d and v₀ is gapless

On the boundary of the region (9) the paired and the broken state of a cell have equal energy. Excitations of arbitrarily small energy thus exist although Δ is not zero. Their density follows from the lower of the two quasiparticle levels of each cell, E − wx. At zero energy it is

ρ(0) = N₀ ∫ dξ ∫₀¹ dx δ(E − wx),

where δ( ) is the Dirac function. The x integral gives 1/w when E < w, that is for |ξ| < ws, and zero otherwise. Hence

ρ(0) = 2N₀ s.   (24)

The normal metal has the density 2N₀ for both spins together. The parameter s is therefore the zero-energy density of states as a fraction of its normal value.

This branch depends on the three-dimensional average in P1. For a circular Fermi line, θ itself is uniformly distributed, and (13) is replaced by L = (2/π) ∫ arcosh(w cos θ/Δ) dθ, taken from θ = 0 to sin θ = s. Differentiating,

w ∂L/∂w = (2/π) ∫ cos θ dθ/√(s² − sin²θ) = 1.

Since L = 0 at w = Δ, this gives L = ln(w/Δ), and G = ln(w/Δ₀) for all Δ < w. For w > Δ₀ the function G is then positive everywhere, so in two dimensions no paired solution survives above v_d.

8. The current

In a parabolic band the particle flux is the momentum density divided by m. Let n_a and n_b be the occupations of the two orbitals of a cell. Its momentum is

ħ(q + k) n_a + ħ(q − k) n_b = ħq (n_a + n_b) + ħk (n_a − n_b).

Summed over all cells, the first term gives the momentum density n m v_s. The second term vanishes in a paired cell, where n_a = n_b. In a broken cell its component along the flow is −p_F x, for either sign of D_k, and the transverse components cancel on integration over the azimuth. At given x the broken cells span a range 2ξ_b of ξ. With (2), (14) and (1), they contribute

−2N₀p_F M = −(2/3) N₀ p_F w s³ = −n m v_s s³.

The current density is therefore

j = n e₀ v_s (1 − s³).   (25)

For v_s ≤ v_d we have s = 0, and j = n e₀ v_s: all electrons take part in the flow. At v_d the current density is j_d = n e₀ Δ₀/p_F. Above v_d the broken cells carry a backflow, and (20) gives

j/j_d = exp(s)(1 − s³)/(1 + s).   (26)

At s = 1 the backflow cancels the whole current.

For small s the velocity exceeds v_d by the fraction s²/2, while the backflow removes the fraction s³. The current thus continues to rise just above v_d. Its maximum follows from

d ln j/ds = s/(1 + s) − 3s²/(1 − s³) = s [2 − (1 + s)³]/[(1 + s)(1 − s³)].

In the interval 0 < s < 1 this changes sign once, from positive to negative, at

s_m = ∛2 − 1 = 0.2599.   (27)

There 1 − s_m³ = 3s_m(1 + s_m). Equations (20) and (26) give the velocity v_m at the maximum and the critical current density j_c:

v_m = v_d exp(s_m)/∛2 = 1.029 v_d,
j_c = 3s_m exp(s_m) j_d = 1.011 j_d.   (28)

The pair potential at this point is 0.9939 Δ₀. No state of the family (8) that solves the gap equation carries more current than j_c.

9. The energy, and a check on the current

The energy density is U = Ω + μn. For the normal metal at rest it is U_N = Ω_N + E_F n. By (3) and (1), U − U_N = Ω − Ω_N + N₀w²/3. Inserting (15) with G = 0,

U − U_N = N₀ [w²(1 − s³)/3 − Δ²/2].   (29)

Below v_d this is n m v_s²/2 − N₀Δ₀²/2, the kinetic energy of the flow minus the condensation energy. At v_d it equals −N₀Δ₀²/6. On the gapless branch Δ² = w²(1 − s²), and (29) factorises:

U − U_N = −N₀w² (1 − s)²(1 + 2s)/6.   (30)

This is negative for s < 1 and zero at s = 1. The paired state lies below the normal metal at rest up to v₀, where the two energies meet.

Differentiating (30) with the help of (21) gives

dU/ds = (2/3) N₀w² s(1 − s³)/(1 + s).

Divide by dw/ds = ws/(1 + s), multiply by dw/dv_s = p_F and use (1):

dU/dv_s = n m v_s (1 − s³) = m j/e₀.   (31)

The same relation holds below v_d with s = 0. The derivative of the energy thus reproduces the current (25), which was found by counting momenta.

By (31), d²U/dv_s² has the sign of dj/dv_s. It is positive below v_m and negative between v_m and v₀. In the latter range, two equal halves of a sample with velocities slightly above and slightly below v_s have a lower total bulk energy than the uniform state with the same mean velocity. The solution between v_m and v₀ is therefore a minimum under the constraint of uniform flow in P2, and it is unstable in bulk energy against such a division.

10. Result

Under P1 to P5 the quasiparticle spectrum is E_k + ħk·v_s.

For v_s ≤ v_d = Δ₀/p_F, the pair potential is Δ₀, the excitation gap is Δ₀ − p_F v_s, and j = n e₀ v_s.

For v_d < v_s < v₀ = (e/2)Δ₀/p_F, the state is paired and gapless. Its pair potential is given by (20) and its current by (25), with the maximum (28).

For v_s ≥ v₀, the pair potential and the current are zero.

11. Numerical illustration: a clean film

A clean indium film of thickness d = 10 nm is represented by a model free-electron film with flow in its plane. The assumed parameters are the free-electron mass, n = 10²⁹ m⁻³, Δ₀ = 0.5 meV and ε_c = 10 meV. The film is taken to obey P1 to P5, with surfaces that conserve momentum along the film and with the three-dimensional sum (2). The results belong to this model and are not data for indium.

The Fermi wave number is k_F = (3π²n)^(1/3) = 1.44 × 10¹⁰ m⁻¹, so k_F d = 144. It follows that p_F = 1.51 × 10⁻²⁴ kg m/s and E_F = 7.86 eV. The ratios that P4 takes to be small are Δ₀/ε_c = 0.050 and ε_c/E_F = 0.0013. By (11) the coupling is N₀g = 0.271. The condensation energy at rest is N₀Δ₀²/2 = 191 J/m³.

Onset of pair breaking, from (19):
v_d = 52.9 m/s, with Δ = Δ₀ and j_d = 8.48 × 10¹¹ A/m².

Maximum of the current, from (28):
v_m = 54.5 m/s, with Δ = 0.497 meV and j_c = 8.57 × 10¹¹ A/m². The critical current per unit width of the film is j_c d = 8570 A/m.

End of the paired solution, from (22):
v₀ = 71.9 m/s, with Δ = 0 and j = 0.

Finally, prescribe a uniform velocity v_s = 65 m/s, which lies between v_m and v₀. Then v_s/v_d = 1.229, and the first of equations (20) has the root s = 0.786. The second gives Δ = 0.380 meV, which is below the largest Doppler shift, w = 0.614 meV. By (24) the zero-energy density of states is the fraction 0.786 of its normal value. By (30) the energy density lies 11.3 J/m³ below that of the normal metal at rest. The backflow cancels the fraction s³ = 0.485 of n e₀ v_s, and (25) leaves j = 5.36 × 10¹¹ A/m².